# Depletion width of a one-sided gallium oxide junction at 1000 V

## Problem

A metal, or a very heavily doped p-type layer, forms a planar junction with an n-type layer of beta-Ga2O3. The layer has a uniform net donor density $N=2\times10^{16}\ \mathrm{cm^{-3}}$ and relative permittivity 10. The total depletion voltage is $V=1000$ V, meaning the built-in voltage plus the applied reverse voltage.

(a) Find the depletion width $W$.

(b) Find the largest electric field.

(c) Electrons do not stop at a sharp edge. Decide whether this matters for $W$ at 300 K.

## Hints

1. Inside the depleted region the mobile electrons are gone and the ionized donors remain. What is the charge density?
2. Gauss's law turns a constant charge density into a field that varies linearly. Where must the field vanish?
3. The voltage is the area under the graph of field against position.
4. Convert the doping to $\mathrm{m^{-3}}$ before inserting numbers in SI units.
5. For (c), let the electron density follow a Boltzmann factor. Multiply Poisson's equation by the gradient of the potential and integrate once.

## Solution

### (a) The width

Let $x$ run from the junction, $x=0$, into the n-layer. Assume that all donors in the depleted region are ionized, that the region ends abruptly at $x=W$, and that the layer is thicker than $W$. Because the junction is one-sided, the voltage drop on its other side is neglected.

The charge density is $+qN$ for $0<x<W$, with $q>0$ the elementary charge, and zero beyond. The balancing negative charge sits at the junction, so the field points towards negative $x$. Write its component as $E_x=-F$, with $F\ge0$. Gauss's law, with $\varepsilon=10\,\varepsilon_0$, is

$$\frac{dE_x}{dx}=\frac{qN}{\varepsilon}\quad\Rightarrow\quad\frac{dF}{dx}=-\frac{qN}{\varepsilon}.$$

The neutral layer beyond $W$ has no field in this model, so $F(W)=0$. Integrating from $x$ to $W$ gives

$$F(x)=\frac{qN}{\varepsilon}(W-x).$$

The potential $\phi$ obeys $d\phi/dx=-E_x=F$, so it rises into the n-layer. The total rise is

$$V=\int_0^W F\,dx=\frac{qN}{\varepsilon}\left[Wx-\frac{x^2}{2}\right]_0^W=\frac{qNW^2}{2\varepsilon}.$$

Solving for the positive root,

$$W=\sqrt{\frac{2\varepsilon V}{qN}}.$$

Now insert the numbers. One cubic metre holds $10^6$ cubic centimetres, so $N=2\times10^{22}\ \mathrm{m^{-3}}$ and $qN=3204\ \mathrm{C/m^3}$. The permittivity is $\varepsilon=8.854\times10^{-11}$ F/m. Then

$$W^2=\frac{2(8.854\times10^{-11})(1000)}{3204}\ \mathrm{m^2}=5.526\times10^{-11}\ \mathrm{m^2},$$

$$W=7.43\times10^{-6}\ \mathrm{m}=7.43\ \mu\mathrm{m}.$$

To two figures the width is 7.4 micrometres.

The square root makes the result forgiving. At fixed voltage and doping, a relative permittivity of 12 instead of 10 multiplies $W$ by $\sqrt{1.2}$ and gives 8.14 µm, which is 9.5% more. If 1000 V were the applied voltage alone and the built-in voltage were 2 V, the total would be 1002 V and $W$ would grow by 0.10%.

### (b) The peak field

The field is largest at the junction, where $F_0=qNW/\varepsilon$. The area of the field triangle is $V=F_0W/2$, so

$$F_0=\frac{2V}{W}=\frac{2000\ \mathrm{V}}{7.434\times10^{-6}\ \mathrm{m}}=2.69\times10^8\ \mathrm{V/m}=2.69\ \mathrm{MV/cm}.$$

The factor 2 appears because the mean field is $V/W$ and a triangle's peak is twice its mean.

A layer of thickness $d<W$ on a heavily doped substrate behaves differently. It is depleted throughout before the full voltage is reached, and the field is still positive at $x=d$. With $F=F_0-qNx/\varepsilon$ and a negligible drop in the substrate,

$$V=F_0d-\frac{qNd^2}{2\varepsilon}\quad\Rightarrow\quad F_0=\frac{V}{d}+\frac{qNd}{2\varepsilon}.$$

The depleted thickness is then fixed near $d$, and the formula for $W$ no longer applies. At $d=W$ the two terms are equal, each being $V/W$, and the triangular result returns.

### (c) The soft edge

Let $v$ be the potential of the neutral layer minus the local potential. It is zero deep in the layer and $V$ at the junction. Assume that the donors are shallow enough to be ionized in the neutral layer too. If the electrons are nondegenerate and the reverse current is too small to disturb their equilibrium with the neutral layer, their density is $Ne^{-v/V_T}$, where $V_T=k_BT/q$. Poisson's equation becomes

$$\frac{d^2v}{dx^2}=\frac{qN}{\varepsilon}\left(1-e^{-v/V_T}\right).$$

Multiply both sides by $dv/dx$. The left side is then the derivative of $\tfrac12(dv/dx)^2=\tfrac12F^2$. Integrate from the neutral layer, where $v=0$ and $F=0$, to the junction:

$$\frac{F_0^2}{2}=\frac{qN}{\varepsilon}\left[V-V_T\left(1-e^{-V/V_T}\right)\right].$$

By Gauss's law the positive charge per unit area is $\varepsilon F_0$. Define an effective width $W_Q=\varepsilon F_0/(qN)$, the width of a sharp region holding the same charge. For $V\gg V_T$ the exponential can be dropped, and

$$W_Q=\sqrt{\frac{2\varepsilon(V-V_T)}{qN}}\approx W\left(1-\frac{V_T}{2V}\right).$$

At 300 K, $V_T=0.0259$ V, so the width shrinks by about 0.0013%. The edge itself is much broader than this shift. Numerical integration of the differential equation shows the electron density falling from 90% to 10% of $N$ over 92 nm, about 1.2% of $W$. The sharp edge is therefore a good approximation here. At lower voltages the total charge stays close to the sharp-edge value as long as $V\gg V_T$, but the shape of the edge matters sooner. At $V=1$ V the width is only 235 nm, and the 92 nm edge is 39% of it.

### The model beside a real device

The doping and voltage are in the range of interest for beta-Ga2O3 power rectifiers. The relative permittivity is roughly 10 to 12, depending on crystal direction, so the 9.5% change found above is a fair measure of that uncertainty. An error in the doping also matters: since $W\propto N^{-1/2}$, a uniform 10% increase in $N$ at fixed voltage reduces $W$ by about 5%.

Breakdown sets a separate limit. Substituting $W=\varepsilon F_0/(qN)$ into $V=F_0W/2$ gives the voltage at which the peak field reaches a chosen limit $F_c$:

$$V_c=\frac{\varepsilon F_c^2}{2qN}.$$

For $F_c=5$ MV/cm this is about 3500 V. For 8 MV/cm, an often quoted rough estimate of the material's limit, it is about 8800 V. The limit is not a fixed material constant: avalanche depends on the ionization rate integrated over the depleted region, and a wide, lightly doped region breaks down at a lower peak field than a thin one. With a rough rate $\alpha=a\,e^{-b/F}$, $a\approx0.8\times10^{6}\ \mathrm{cm^{-1}}$ and $b\approx29$ MV/cm, the integral reaches 1 near 5.6 MV/cm at this doping, so 8800 V should be read as an optimistic upper figure. Both values require a layer thick enough to contain the wider depletion region. They describe a planar junction. At the rim of a real contact the field lines crowd together, so the local field can reach the limit at a lower voltage. The one-dimensional model cannot size that reduction, which depends on the edge design. Traps and crystal defects are also left out.

## Variation 1: a p-side with finite doping

Let the p-side have an ionized acceptor density $N_A=10^{18}\ \mathrm{cm^{-3}}$ and the same permittivity. Keep $V=1000$ V. How wide is each depleted region?

Let the widths be $x_n$ and $x_p$. The junction as a whole is neutral, so

$$Nx_n=N_Ax_p\quad\Rightarrow\quad x_p=\frac{N}{N_A}x_n=0.02\,x_n.$$

Each side contributes a field triangle, and the voltages add:

$$V=\frac{q}{2\varepsilon}\left(Nx_n^2+N_Ax_p^2\right)=\frac{qNx_n^2}{2\varepsilon}\left(1+\frac{N}{N_A}\right).$$

Comparison with the one-sided result gives

$$x_n=\frac{W}{\sqrt{1+N/N_A}}=\frac{7.434\ \mu\mathrm{m}}{\sqrt{1.02}}=7.36\ \mu\mathrm{m},\qquad x_p=0.147\ \mu\mathrm{m}.$$

The n-side width falls by 1.0%. As $N_A\to\infty$, $x_p\to0$ and $x_n\to W$, which is the one-sided limit. Practical p-type conduction is lacking in beta-Ga2O3, so the p-side would have to be another material, for example the oxide NiO. If its permittivity is $\varepsilon_p$, the ratio $N/N_A$ under the square root becomes $\varepsilon N/(\varepsilon_pN_A)$, because the p-side voltage is $qN_Ax_p^2/(2\varepsilon_p)$.

## Variation 2: can a metal contact hold this field?

Let the contact be a metal with a barrier $\Phi=1.2$ eV, and let the electron mass be $m=0.28\,m_e$, both rough values. Estimate the leakage by tunnelling.

Near the junction the field is almost constant. An electron at the metal's Fermi level meets a barrier of height $\Phi-qF_0x$, which ends at $x_t=\Phi/(qF_0)=4.46$ nm. This is tiny compared with $W$. In the WKB approximation the transmission is $e^{-B}$, with

$$B=\frac{2}{\hbar}\int_0^{x_t}\sqrt{2m(\Phi-qF_0x)}\,dx=\frac{4\sqrt{2m}\,\Phi^{3/2}}{3\hbar qF_0}.$$

The integral of the square root supplies the factor $2/3$. With $\Phi$ in joules,

$$B=\frac{4(7.14\times10^{-16})(8.43\times10^{-29})}{3(1.055\times10^{-34})(1.602\times10^{-19})(2.69\times10^8)}\approx17.7.$$

To obtain a current, sum over the electrons arriving from the metal. Let $w$ be an electron's energy above the metal's Fermi level, less its energy $\epsilon$ of motion parallel to the contact. Assume that the parallel wavevector is conserved, that the mass is isotropic, and that the metal can supply all the states required. Two spin states and $d^2k_\parallel=2\pi m\,d\epsilon/\hbar^2$ give

$$J=\frac{qm}{2\pi^2\hbar^3}\int dw\,T(w)\int_0^\infty\frac{d\epsilon}{1+e^{(w+\epsilon)/k_BT}}.$$

The inner integral is $k_BT\ln(1+e^{-w/k_BT})$. The transmission is $T(w)=\exp[-B(1-w/\Phi)^{3/2}]$ below the barrier top and is set to 1 above it. Numerical integration over $w$ gives $J\approx0.35\ \mathrm{A/cm^2}$ at 300 K and $1.5\ \mathrm{A/cm^2}$ at 500 K, with the field held fixed. These currents are order-of-magnitude estimates. WKB sets the prefactor of $T$ to 1, whereas matching the exact wavefunctions to a free-electron metal raises the 300 K current by a factor of about 1.6 to 2. A parabolic mass also overstates the decay constant 1.2 eV into a 4.8 eV gap. A two-band form, $\hbar^2\kappa^2=2mU(1-U/E_g)$ with $U$ the depth below the conduction band, lowers $B$ to 16.3 and raises the 300 K current to about $1.3\ \mathrm{A/cm^2}$.

At 300 K and about 1000 V, the leakage would dissipate roughly $350\ \mathrm{W/cm^2}$. This ideal contact is therefore unsuitable for blocking the voltage continuously, although the field is below both breakdown limits used above. In the same model, root finding gives a barrier of about 1.45 eV for a leakage of $1\ \mathrm{mA/cm^2}$ at 300 K. An alternative is to shape the device so that the field at the metal is lower.

The image force lowers the barrier further. Adding $-q^2/(16\pi\varepsilon_i x)$ to its energy and integrating the WKB exponent numerically raises the transmission at the Fermi level by a factor of 2.2 for $\varepsilon_i=10\,\varepsilon_0$, and 7.2 for $\varepsilon_i=3.5\,\varepsilon_0$. The smaller permittivity roughly represents the fast electronic response alone. The 1.45 eV barrier is thus an optimistic estimate: the image force raises it to 1.48 eV or 1.53 eV for these two permittivities, and the two-band form alone raises it to about 1.55 eV.

Does this leakage spoil the answer to (a)? Electrons drifting at an assumed $v_d=10^7$ cm/s have density $J/(qv_d)$. Even with the 300 K current multiplied by 7.2, this is about $8\times10^{-5}$ of $N$. Their charge hardly changes the field. Leaving aside heating and carrier multiplication, the width formula therefore survives even where the contact fails as a blocking contact.

Tunnelling across the band gap is far weaker in the same estimate. Replacing $\Phi$ by a rough gap of 4.8 eV multiplies $B$ by $4^{3/2}=8$, giving about 141. A single parabolic mass overstates the decay constant across a whole band gap, because the decay constant must return to zero at the valence band. The two-band form with the same mass and gap gives about 83. Either value makes this process negligible beside the contact leakage.
